# Why a wide-band self-energy fails at a semiconductor band edge: test program

```python
"""Result under test: a level next to a semi-infinite semiconductor chain has
the self-energy  Sigma = (v^2/t) [x - i sqrt(1-x^2)],  x = (E - centre)/(2t).
Below the band edge it is real and negative: no transmission into the lead,
and a downward level shift that can turn a band level into a gap level.
A constant wide-band self-energy -i Gamma/2 misses both.

Symbols: t hopping, v coupling of level to lead, eps bare level energy,
Gamma = -2 Im Sigma, Lambda = Re Sigma. Energies in eV, lengths in nm.
The conduction band edge is the zero of energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

# ---------------------------------------------------------------- inputs
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
k_boltz = const.k / const.e                                  # eV/K
mass, heavy_mass = 0.19, 0.92      # silicon valley masses, rough
spacing = 0.5                      # chain site spacing, nm
hop = kinetic / (mass * spacing**2)
v_semi = 0.30
eps = 0.03
barrier = 0.30
fermi = -barrier
hop_metal, v_metal = 5.0, 0.30
temperature = 300.0
wire_width, wire_length = 3.0, 30.0
silicon_gap, permittivity = 1.12, 11.7
gate_drop, gate_length = 0.05, 5.0


def chain_sigma(energy, centre, hopping, coupling):
    """Retarded self-energy of a semi-infinite chain."""
    x = (np.asarray(energy, dtype=complex) - centre) / (2 * hopping)
    return coupling**2 / hopping * (x - np.sqrt(x - 1) * np.sqrt(x + 1))


def sigma_semi(energy):
    return chain_sigma(energy, 2 * hop, hop, v_semi)


def sigma_metal(energy):
    return chain_sigma(energy, fermi, hop_metal, v_metal)


def gamma(sigma):
    return -2 * np.imag(sigma)


def transmission(energy, s_semi, s_metal=None):
    s_metal = sigma_metal(energy) if s_metal is None else s_metal
    denominator = np.abs(energy - eps - s_metal - s_semi)**2
    return gamma(s_metal) * gamma(s_semi) / denominator


# ------------------------- self-energy against inversion of a finite chain
def finite_chain_sigma(z, sites=3000):
    bands = np.zeros((3, sites), dtype=complex)
    bands[0, 1:] = hop
    bands[1] = z - 2 * hop
    bands[2, :-1] = hop
    source = np.zeros(sites, dtype=complex)
    source[0] = 1
    return v_semi**2 * solve_banded((1, 1), bands, source)[0]


for z in (-0.05 + 0j, 0.03 + 0.01j, 0.3 + 0.01j, 1.5 + 0.01j, 2.9 + 0.01j):
    assert abs(finite_chain_sigma(z) - sigma_semi(z)) < 1e-8
for energy in (-0.05, 0.03, 1.5):
    assert abs(sigma_semi(energy + 1e-9j) - sigma_semi(energy)) < 1e-7

# ------------------------- shift from the broadening (causality)
def gamma_semi(energy):
    return float(gamma(sigma_semi(energy)))


for energy in (0.03, 0.3, 1.2):
    shift = -quad(gamma_semi, 0, 4 * hop, weight='cauchy', wvar=energy,
                  limit=400)[0] / (2 * np.pi)
    assert abs(shift - sigma_semi(energy).real) < 1e-5
shift = quad(lambda e: gamma_semi(e) / (-0.05 - e), 0, 4 * hop,
             limit=400)[0] / (2 * np.pi)
assert abs(shift - sigma_semi(-0.05).real) < 1e-6

# ------------------------- edge laws and rate of change of Sigma
edge_shift = -v_semi**2 / hop
small = 1e-6
assert abs(gamma_semi(small) / (-2 * edge_shift * np.sqrt(small / hop)) - 1) < 1e-4
assert abs(sigma_semi(0.0).real - edge_shift) < 1e-12


def slope_law(energy, centre, hopping, coupling):
    x = (energy - centre) / (2 * hopping)
    return coupling**2 / (2 * hopping**2) / np.sqrt(1 - x**2)


step = 1e-6
for energy in (0.01, 0.03, 0.5):
    numeric = abs(sigma_semi(energy + step) - sigma_semi(energy - step)) / (2 * step)
    assert abs(numeric / slope_law(energy, 2 * hop, hop, v_semi) - 1) < 1e-5
slope_semi = slope_law(eps, 2 * hop, hop, v_semi)
slope_metal = slope_law(eps, fermi, hop_metal, v_metal)

# ------------------------- the wide-band form as the limit of large hopping
gamma_wide = gamma_semi(eps)
limit_error = []
for large in (1e3, 1e4):
    sigma_large = chain_sigma(0.3, 0.0, large, np.sqrt(gamma_wide * large / 2))
    limit_error.append(abs(sigma_large + 0.5j * gamma_wide))
assert abs(limit_error[0] / limit_error[1] - 10) < 0.05

# ------------------------- transmission against wave matching
def reflected_flux(energy):
    q = np.arccos((fermi - energy) / (2 * hop_metal))
    c = (2 * hop - energy) / (2 * hop)
    phase = np.exp(1j * np.arccos(c)) if abs(c) < 1 else np.exp(-np.arccosh(c))
    inward, outward = np.exp(-1j * q), np.exp(1j * q)
    matrix = np.array([
        [energy - fermi + hop_metal * outward, v_metal, 0],
        [v_metal, energy - eps, v_semi],
        [0, v_semi, energy - 2 * hop + hop * phase]], dtype=complex)
    source = -np.array([energy - fermi + hop_metal * inward, v_metal, 0])
    return abs(np.linalg.solve(matrix, source)[0])**2


for energy in (-0.3, -0.05, 0.001, 0.03, 0.4, 2.0):
    exact = transmission(energy, sigma_semi(energy))
    assert abs(1 - reflected_flux(energy) - exact) < 1e-10
assert transmission(-0.05, sigma_semi(-0.05)) == 0

onset = (gamma(sigma_metal(0.0)) * (-2 * edge_shift) / np.sqrt(hop)
         / abs(-eps - sigma_metal(0.0) - edge_shift)**2)
assert abs(transmission(small, sigma_semi(small)) / np.sqrt(small) / onset - 1) < 5e-3

# ------------------------- bound level against diagonalization
def bound_level(level):
    beta = v_semi**2 / hop**2
    linear = 2 - level / hop
    lam = (linear - np.sqrt(linear**2 - 4 * (1 - beta))) / (2 * (1 - beta))
    weight = (1 - lam**2) / (1 - lam**2 + beta * lam**2)
    return -hop * (1 - lam)**2 / lam, weight


def lowest_state(level, sites=2500):
    diagonal = np.full(sites + 1, 2 * hop)
    diagonal[0] = level
    off = np.full(sites, -hop)
    off[0] = -v_semi
    value, vector = eigh_tridiagonal(diagonal, off, select='i', select_range=(0, 0))
    return value[0], vector[0, 0]**2


bound_energy, bound_weight = bound_level(eps)
diag_energy, diag_weight = lowest_state(eps)
assert abs(bound_energy - diag_energy) < 1e-9
assert abs(bound_weight - diag_weight) < 1e-7
assert lowest_state(-0.9 * edge_shift)[0] < -1e-3
assert lowest_state(-1.1 * edge_shift)[0] > 0

# ------------------------- spectral weight of the level with the metal attached
def level_density(energy):
    green = 1 / (energy - eps - sigma_metal(energy) - sigma_semi(energy))
    return float(-green.imag / np.pi)


band_low, band_high = fermi - 2 * hop_metal, fermi + 2 * hop_metal
weight_gap = quad(level_density, band_low, 0, points=[-0.3, -0.1, bound_energy],
                  limit=500)[0]
weight_band = quad(level_density, 0, band_high, points=[0.05, 0.5, 4 * hop],
                   limit=500)[0]
assert abs(weight_gap + weight_band - 1) < 1e-5
scan = np.linspace(-0.2, -0.001, 20000)
scan_density = -np.imag(1 / (scan - eps - sigma_metal(scan) - sigma_semi(scan))) / np.pi
peak_energy = scan[np.argmax(scan_density)]

# ------------------------- wide band is good for the metal
window = np.linspace(0.001, 0.2, 400)
with_chain = transmission(window, sigma_semi(window))
with_constant = transmission(window, sigma_semi(window), -1j * v_metal**2 / hop_metal)
metal_error = np.max(np.abs(with_constant / with_chain - 1))
assert metal_error < 0.05

# ------------------------- electrical conductance at finite temperature, in units of 2e^2/h
root = np.linspace(-1.1, 1.0, 42001)
grid = np.sign(root) * root**2          # dense near the band edge


def conductance(values, temp=temperature, mask=slice(None)):
    kt = k_boltz * temp
    thermal = 1 / (4 * kt * np.cosh((grid - fermi) / (2 * kt))**2)
    return trapezoid((values * thermal)[mask], grid[mask])


def activation(values):
    cold, hot = 290.0, 310.0
    ratio = np.log(conductance(values, hot) / conductance(values, cold))
    return ratio / (1 / (k_boltz * cold) - 1 / (k_boltz * hot))


wide = -0.5j * gamma_wide
centre_wide = 1j * edge_shift           # constant taken at the band centre
frozen = sigma_semi(eps)
t_exact = transmission(grid, sigma_semi(grid))
t_wide = transmission(grid, wide)
g_exact, g_wide = conductance(t_exact), conductance(t_wide)
g_centre = conductance(transmission(grid, centre_wide))
g_frozen = conductance(transmission(grid, frozen))
kt_room = k_boltz * temperature
direct = quad(lambda e: float(transmission(e, sigma_semi(e)))
              / (4 * kt_room * np.cosh((e - fermi) / (2 * kt_room))**2),
              0, 1, points=[0.01, 0.1], limit=400, epsabs=1e-14)[0]
assert abs(direct / g_exact - 1) < 1e-4
assert abs(g_wide / transmission(fermi, wide) - 1) < 0.15
act_exact, act_wide = activation(t_exact), activation(t_wide)
assert barrier < act_exact < barrier + kt_room and act_wide < 0.01
t_frozen_scan = transmission(scan, frozen)
frozen_peak = scan[np.argmax(t_frozen_scan)]
assert t_frozen_scan.max() > 0.9

# ------------------------- leads that are not flat and endless
def shaped_sigma(energy, offsets, end_offset):
    surface = chain_sigma(energy, 2 * hop + end_offset, hop, 1.0)
    for offset in offsets[::-1]:
        surface = 1 / (energy - 2 * hop - offset - hop**2 * surface)
    return v_semi**2 * surface


drain_offset = -0.4


def finite_wire(energy, length):
    sites = int(round(length / spacing))
    return transmission(energy, shaped_sigma(energy, np.zeros(sites), drain_offset))


kappa = np.arccosh(1 + 0.05 / (2 * hop)) / spacing
decay = -np.log(finite_wire(-0.05, 30.0) / finite_wire(-0.05, 15.0)) / 15.0
assert abs(decay / (2 * kappa) - 1) < 0.01
t_finite = finite_wire(grid, wire_length)
g_finite = conductance(t_finite)
below_share = conductance(t_finite, mask=grid <= 0) / g_finite
depth = spacing * np.arange(120)
bend = -gate_drop * (1 - np.exp(-depth / gate_length))
g_bent = conductance(transmission(grid, shaped_sigma(grid, bend, -gate_drop)))
assert g_wide > 100 * max(g_exact, g_finite, g_bent)

# ------------------------- other bands, charging
confinement = kinetic * np.pi**2 / wire_width**2
next_subband = 3 * confinement / heavy_mass
heavy_valley = confinement * (1 / mass - 1 / heavy_mass)


def level_with(valence, subband):
    def condition(energy):
        total = sigma_semi(energy)
        total = total + valence * chain_sigma(energy, -silicon_gap - 2 * hop, hop, v_semi)
        total = total + subband * chain_sigma(energy, next_subband + 2 * hop, hop, v_semi)
        return float((energy - eps - total).real)
    return brentq(condition, -0.6, -1e-9)


assert abs(level_with(0, 0) - bound_energy) < 1e-9
occupation = quad(lambda e: level_density(e) * expit(-(e - fermi) / kt_room),
                  band_low, 0.5, points=[-1, fermi, -0.1, bound_energy, 0],
                  limit=500)[0]
charging = const.e / (4 * np.pi * const.epsilon_0 * permittivity * spacing * 1e-9)
quantum = 2 * const.e**2 / const.h

# ---------------------------------------------------------------- output
print(f"axial mass, heavy mass (rough): {mass}, {heavy_mass} m_e")
print(f"site spacing: {spacing} nm; chain hopping t: {hop:.4f} eV")
print(f"couplings v_S, v_M: {v_semi}, {v_metal} eV; metal hopping: {hop_metal} eV")
print(f"bare level above edge: {1e3*eps:.1f} meV; barrier: {barrier} eV")
print(f"temperature: {temperature:.0f} K; kT: {1e3*kt_room:.2f} meV")
print(f"self-energy at edge = -v_S^2/t: {1e3*edge_shift:.2f} meV")
print(f"Lambda_S at bare level: {1e3*frozen.real:.2f} meV")
print(f"Gamma_S at bare level (wide-band constant): {1e3*gamma_wide:.2f} meV")
print(f"Gamma_S at band centre: {-2e3*edge_shift:.2f} meV")
print(f"Gamma_M at bare level: {1e3*gamma(sigma_metal(eps)):.2f} meV")
print(f"|dSigma/dE| at bare level, semiconductor: {slope_semi:.4f}")
print(f"|dSigma/dE| at bare level, metal: {slope_metal:.5f}")
print(f"largest T error, wide-band metal, 1-200 meV: {100*metal_error:.2f} %")
print(f"bound level without metal: {1e3*bound_energy:.2f} meV from edge")
print(f"its weight on the level site: {bound_weight:.4f}")
print(f"level density peak with metal: {1e3*peak_energy:.2f} meV from edge")
print(f"level spectral weight below edge, with metal: {weight_gap:.4f}")
print(f"onset constant C in T = C sqrt(E): {onset:.3f} eV^-1/2")
print("transmission: E (meV), exact, wide-band, frozen complex Sigma")
for energy in (fermi, -0.1, bound_energy, 0.01, eps, 0.1):
    row = [float(transmission(energy, s)) for s in (sigma_semi(energy), wide, frozen)]
    print(f"  {1e3*energy:8.2f}  {row[0]:.5f}  {row[1]:.5f}  {row[2]:.5f}")
print(f"false peak of frozen Sigma: T = {t_frozen_scan.max():.4f}"
      f" at {1e3*frozen_peak:.2f} meV")
print(f"G exact: {g_exact:.3e} x 2e^2/h = {g_exact*quantum*1e12:.2f} pS")
print(f"G wide-band: {g_wide:.3e} x 2e^2/h = {g_wide*quantum*1e12:.3e} pS")
print(f"G wide-band, band-centre constant: {g_centre:.3e} x 2e^2/h")
print(f"G frozen complex Sigma: {g_frozen:.3e} x 2e^2/h")
print(f"wide-band / exact conductance: {g_wide/g_exact:.3e}")
print(f"activation energy, exact: {1e3*act_exact:.1f} meV")
print(f"activation energy, wide-band: {1e3*act_wide:.2f} meV")
print(f"wire length: {wire_length} nm; drain edge offset: {drain_offset} eV")
print(f"decay rate 2 kappa at -50 meV, law: {2*kappa:.4f} /nm")
print(f"decay rate at -50 meV, from finite wires: {decay:.4f} /nm")
print(f"T at -50 meV through the finite wire: {finite_wire(-0.05, wire_length):.2e}")
print(f"finite-wire / endless-wire conductance: {g_finite/g_exact:.3f}")
print(f"share of finite-wire conductance below edge: {below_share:.2e}")
print(f"gate off flat band: drop {1e3*gate_drop:.0f} meV, length {gate_length} nm")
print(f"conductance ratio, bent / flat band: {g_bent/g_exact:.2f}")
print(f"silicon gap (rough): {silicon_gap} eV; hard-walled square wire, cube-axis faces, width: {wire_width} nm")
print(f"next subband above edge: {1e3*next_subband:.1f} meV")
print(f"heavy-axis valleys above edge: {1e3*heavy_valley:.1f} meV")
print(f"bound level with valence band: {1e3*level_with(1, 0):.2f} meV")
print(f"bound level with next subband: {1e3*level_with(0, 1):.2f} meV")
print(f"bound level with both: {1e3*level_with(1, 1):.2f} meV")
print(f"level occupation per spin: {occupation:.4f}")
print(f"charging energy (permittivity {permittivity}, rough): {1e3*charging:.0f} meV")
print(f"charging shift = energy x occupation: {1e3*charging*occupation:.2f} meV")
print(f"Boltzmann factor, bound level to edge: {np.exp(bound_energy/kt_room):.3f}")
print("verified")
```

Printed output:

```
axial mass, heavy mass (rough): 0.19, 0.92 m_e
site spacing: 0.5 nm; chain hopping t: 0.8021 eV
couplings v_S, v_M: 0.3, 0.3 eV; metal hopping: 5.0 eV
bare level above edge: 30.0 meV; barrier: 0.3 eV
temperature: 300 K; kT: 25.85 meV
self-energy at edge = -v_S^2/t: -112.21 meV
Lambda_S at bare level: -110.11 meV
Gamma_S at bare level (wide-band constant): 43.20 meV
Gamma_S at band centre: 224.41 meV
Gamma_M at bare level: 35.98 meV
|dSigma/dE| at bare level, semiconductor: 0.3634
|dSigma/dE| at bare level, metal: 0.00180
largest T error, wide-band metal, 1-200 meV: 1.17 %
bound level without metal: -56.18 meV from edge
its weight on the level site: 0.8325
level density peak with metal: -55.82 meV from edge
level spectral weight below edge, with metal: 0.7685
onset constant C in T = C sqrt(E): 1.289 eV^-1/2
transmission: E (meV), exact, wide-band, frozen complex Sigma
   -300.00  -0.00000  0.01408  0.03115
   -100.00  -0.00000  0.08376  0.78606
    -56.18  -0.00000  0.17139  0.73356
     10.00  0.09783  0.78108  0.16214
     30.00  0.11462  0.99147  0.11462
    100.00  0.08326  0.24406  0.04604
false peak of frozen Sigma: T = 0.9917 at -79.71 meV
G exact: 8.685e-07 x 2e^2/h = 67.29 pS
G wide-band: 1.506e-02 x 2e^2/h = 1.167e+06 pS
G wide-band, band-centre constant: 6.716e-02 x 2e^2/h
G frozen complex Sigma: 3.694e-02 x 2e^2/h
wide-band / exact conductance: 1.734e+04
activation energy, exact: 301.7 meV
activation energy, wide-band: 4.14 meV
wire length: 30.0 nm; drain edge offset: -0.4 eV
decay rate 2 kappa at -50 meV, law: 0.9961 /nm
decay rate at -50 meV, from finite wires: 0.9961 /nm
T at -50 meV through the finite wire: 5.62e-13
finite-wire / endless-wire conductance: 0.920
share of finite-wire conductance below edge: 1.70e-04
gate off flat band: drop 50 meV, length 5.0 nm
conductance ratio, bent / flat band: 4.57
silicon gap (rough): 1.12 eV; hard-walled square wire, cube-axis faces, width: 3.0 nm
next subband above edge: 136.2 meV
heavy-axis valleys above edge: 174.5 meV
bound level with valence band: -26.57 meV
bound level with next subband: -112.14 meV
bound level with both: -80.91 meV
level occupation per spin: 0.0207
charging energy (permittivity 11.7, rough): 246 meV
charging shift = energy x occupation: 5.10 meV
Boltzmann factor, bound level to edge: 0.114
verified
```
